# Why a Brief Isotropic Etch Improves Area Selectivity: verification in Python

```python
"""
Result under test: an isotropic etch of depth d, with no chemical preference,
leaves (1-d/R)^3 of a hemispherical nucleus of radius R and 1-d/h of a wide
film of thickness h, so the film-to-nuclei ratio Q rises.
Definition used for the counts: material survives if its distance to the
exposed surface exceeds d. The substrate (z < 0) is inert and shields the base.
S = (t_film - t_nuclei)/(t_film + t_nuclei), with t the mean thickness.
Lengths are in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.spatial import cKDTree

# Chosen inputs: rough typical values for titanium dioxide with etch-back
R, h, d = 3.0, 10.0, 1.0
density_cm2 = 1e11            # nuclei per cm^2
n = density_cm2 * 1e-14       # nuclei per nm^2
line_width = 50.0
temperature = 450.0           # K
surface_energy = 0.5          # J/m^2, rough
mass_density = 3.8            # g/cm^3, rough
molar_mass = 79.87            # g/mol, TiO2


def nucleus_left(radius, depth):
    return max(1 - depth / radius, 0.0) ** 3


def film_left(thickness, depth):
    return max(1 - depth / thickness, 0.0)


def unit_sphere(count):
    """Nearly even points on a unit sphere."""
    k = np.arange(count) + 0.5
    z = 1 - 2 * k / count
    phi = np.pi * (1 + np.sqrt(5)) * k
    rho = np.sqrt(1 - z**2)
    return np.column_stack((rho * np.cos(phi), rho * np.sin(phi), z))


def counted_left(centres, radius, depth, step=0.1):
    """Surviving fraction of a union of spheres cut by the plane z = 0."""
    centres = np.asarray(centres, float)
    low, high = centres.min(axis=0) - radius, centres.max(axis=0) + radius
    low[2] = 0.0
    axes = [a + step * (np.arange(int(np.ceil((b - a) / step))) + 0.5)
            for a, b in zip(low, high)]
    points = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    inside = np.zeros(len(points), bool)
    for c in centres:
        inside |= np.sum((points - c) ** 2, axis=1) < radius**2
    points = points[inside]
    skin = np.concatenate([c + radius * unit_sphere(60000) for c in centres])
    exposed = skin[:, 2] >= 0
    for c in centres:
        exposed &= np.linalg.norm(skin - c, axis=1) > radius - 1e-9
    distance = cKDTree(skin[exposed]).query(points)[0]
    return np.mean(distance > depth)


# Hemisphere: point count and integration of surface recession
count_nucleus = counted_left([[0, 0, 0]], R, d)
assert abs(count_nucleus - nucleus_left(R, d)) < 0.004  # finite point grid


def recession(depth, volume):
    radius = (3 * volume / (2 * np.pi)) ** (1 / 3)
    return -2 * np.pi * radius**2


V0 = quad(lambda z: np.pi * (R**2 - z**2), 0, R)[0]
path = solve_ivp(recession, (0, d), [V0], rtol=1e-9, atol=1e-10)
assert abs(path.y[0, -1] / V0 - nucleus_left(R, d)) < 1e-6
area_to_volume = -recession(0, V0) / V0
assert abs(area_to_volume - 3 / R) < 1e-9

# Film cross-section: point count with exposed top and two side walls
x = np.arange(0.05, line_width, 0.1)
y = np.arange(0.05, h, 0.1)
section = np.stack(np.meshgrid(x, y, indexing="ij"), -1).reshape(-1, 2)
xs, ys = np.arange(0, line_width + 0.005, 0.01), np.arange(0, h, 0.01)
outline = np.concatenate((
    np.column_stack((xs, np.full(len(xs), h))),
    np.column_stack((np.zeros(len(ys)), ys)),
    np.column_stack((np.full(len(ys), line_width), ys))))
survives = cKDTree(outline).query(section)[0] > d
middle = np.abs(section[:, 0] - line_width / 2) < 5
count_film = np.mean(survives[middle])
line_left = (1 - d / h) * (1 - 2 * d / line_width)
assert abs(count_film - film_left(h, d)) < 0.002
assert abs(np.mean(survives) - line_left) < 0.002

# Gain in the film-to-nuclei ratio
gain = film_left(h, d) / nucleus_left(R, d)
assert abs(count_film / count_nucleus / gain - 1) < 0.015  # finite grid

# Vertical etch: lower the height profile by d and integrate
vertical_left = (1 - d / R) ** 2 * (1 + d / (2 * R))
edge = np.sqrt(R**2 - d**2)
V_vertical = quad(lambda r: 2 * np.pi * r * (np.sqrt(R**2 - r**2) - d),
                  0, edge)[0]
assert abs(V_vertical / V0 - vertical_left) < 1e-7

# Largest nucleus radius that still gives a gain, and slowest allowed etch
root_term = 1 - (1 - d / h) ** (1 / 3)
R_limit = d / root_term
k_limit = R / d * root_term
R_found = brentq(lambda r: nucleus_left(r, d) - film_left(h, d), 2, 100)
k_found = brentq(lambda k: nucleus_left(R, k * d) - film_left(h, d), 0, 1)
assert abs(R_found - R_limit) < 1e-6 and abs(k_found - k_limit) < 1e-6
shallow = 0.001
R_shallow = brentq(lambda r: nucleus_left(r, shallow)
                   - film_left(h, shallow), 1, 100)
assert abs(R_shallow / (3 * h) - 1) < 1e-3
for thickness in np.linspace(1, 30, 30):
    for radius in np.linspace(0.2, 1, 9) * thickness:
        for depth in np.linspace(0.05, 0.95, 10) * radius:
            assert nucleus_left(radius, depth) < film_left(thickness, depth)

# Steady births and steady radial growth: explicit sum over nuclei
births = (np.arange(30000) + 0.5) / 30000
radii = R * (1 - births)
mixed_sum = np.sum(np.maximum(radii - d, 0) ** 3) / np.sum(radii**3)
mixed_left = (1 - d / R) ** 4
assert abs(mixed_sum - mixed_left) < 1e-4
assert abs(np.mean(radii <= d) - d / R) < 1e-3

# Mean thickness and selectivity
t0 = n * V0
t1 = t0 * nucleus_left(R, d)


def selectivity(film, nuclei):
    return (film - nuclei) / (film + nuclei)


S0, S1 = selectivity(h, t0), selectivity(h - d, t1)
assert S1 > S0 and (h - d - t1) < (h - t0)

# Other contact angles at equal volume
cap_loss = {}
for angle in (60, 120):
    c = np.cos(np.radians(angle))
    cap_R = (3 * V0 / (np.pi * (2 - 3 * c + c**3))) ** (1 / 3)
    left = counted_left([[0, 0, -cap_R * c]], cap_R, d)
    cap_loss[angle] = 1 - left
    if angle == 60:
        top = cap_R * (1 - c) - d
        formula = np.pi * top**2 * (3 * (cap_R - d) - top) / 3 / V0
        assert abs(left - formula) < 0.006  # finite point grid
    assert cap_loss[angle] > 1 - nucleus_left(R, d)

# Touching neighbours for random positions, and a merged pair
touching = 1 - np.exp(-4 * np.pi * n * R**2)
rng = np.random.default_rng(7)
number = 40000
side = np.sqrt(number / n)
places = rng.random((number, 2)) * side
nearest = cKDTree(places, boxsize=side).query(places, k=2)[0][:, 1]
assert abs(np.mean(nearest < 2 * R) - touching) < 0.01  # sampling noise
pair_spacing = 3.0
pair_loss = 1 - counted_left([[0, 0, 0], [pair_spacing, 0, 0]], R, d)
assert pair_loss < 1 - nucleus_left(R, d)

# Capillary energy per formula unit, checked by differencing surface energy
unit_nm3 = molar_mass / (mass_density * const.N_A) * 1e21
capillary_J = 2 * surface_energy * unit_nm3 * 1e-27 / (R * 1e-9)


def cap_energy(volume_nm3):
    radius = (3 * volume_nm3 / (2 * np.pi)) ** (1 / 3)
    return surface_energy * 2 * np.pi * radius**2 * 1e-18


difference = cap_energy(V0 + unit_nm3 / 2) - cap_energy(V0 - unit_nm3 / 2)
assert abs(difference / capillary_J - 1) < 1e-4
boltzmann = np.exp(capillary_J / (const.k * temperature))

print(f"nucleus radius {R:.1f} nm, film {h:.1f} nm, etch {d:.1f} nm")
print(f"nucleus density {density_cm2:.1e} cm^-2")
print(f"nucleus volume before {V0:.2f} nm^3")
print(f"nucleus volume after {V0 * nucleus_left(R, d):.2f} nm^3")
print(f"nucleus loss, formula {100 * (1 - nucleus_left(R, d)):.2f} %")
print(f"nucleus loss, point count {100 * (1 - count_nucleus):.2f} %")
print(f"film loss, formula {100 * (1 - film_left(h, d)):.2f} %")
print(f"film loss, point count {100 * (1 - count_film):.2f} %")
print(f"nucleus area/volume {area_to_volume:.3f} nm^-1")
print(f"film area/volume {1 / h:.3f} nm^-1")
print(f"loss of a {R:.0f} nm film {100 * (1 - film_left(R, d)):.1f} %")
print(f"loss of a {h:.0f} nm hemisphere {100 * (1 - nucleus_left(h, d)):.1f} %")
print(f"nucleus loss, vertical etch {100 * (1 - vertical_left):.1f} %")
print(f"gain in ratio Q {gain:.3f}")
print(f"largest radius with a gain {R_limit:.2f} nm")
print(f"same limit for a {shallow} nm etch {R_shallow:.2f} nm")
print(f"break-even nucleus/film etch-rate ratio {k_limit:.4f}")
print(f"mixed sizes: volume loss {100 * (1 - mixed_left):.1f} %")
print(f"mixed sizes: nuclei erased {100 * d / R:.1f} %")
print(f"mean nuclei thickness before {t0:.5f} nm, after {t1:.5f} nm")
print(f"Q before {h / t0:.1f}, after {(h - d) / t1:.1f}")
print(f"S before {S0:.5f}, after {S1:.5f}")
print(f"thickness difference before {h - t0:.3f} nm, after {h - d - t1:.3f} nm")
for depth in (0.5, 1.0, 2.0, 3.0):
    print(f"etch {depth:.1f} nm: nucleus left {100 * nucleus_left(R, depth):.1f} %,"
          f" film left {h - depth:.1f} nm")
print("neglected effects:")
print(f"loss at contact angle 60 deg, equal volume {100 * cap_loss[60]:.1f} %")
print(f"loss at contact angle 120 deg, equal volume {100 * cap_loss[120]:.1f} %")
print(f"nuclei touching a neighbour {100 * touching:.1f} %")
print(f"loss of merged pair, centres {pair_spacing:.1f} nm apart "
      f"{100 * pair_loss:.1f} %")
print(f"loss of a {line_width:.0f} nm wide film line {100 * (1 - line_left):.1f} %")
for depth in (0.9, 1.1):
    print(f"etch {depth:.1f} nm: nucleus loss "
          f"{100 * (1 - nucleus_left(R, depth)):.1f} %, film loss "
          f"{100 * depth / h:.1f} %")
print(f"volume per TiO2 unit {unit_nm3:.4f} nm^3 "
      f"(density {mass_density} g/cm^3)")
print(f"TiO2 units in nucleus before {V0 / unit_nm3:.0f}, "
      f"after {V0 * nucleus_left(R, d) / unit_nm3:.0f}")
print(f"surface energy {surface_energy} J/m^2, temperature {temperature:.0f} K")
print(f"capillary energy per unit {capillary_J / const.e:.4f} eV")
print(f"thermal energy kT {const.k * temperature / const.e:.4f} eV")
print(f"initial rate factor if full capillary energy cuts barrier {boltzmann:.1f}")
print("no test failed")
```

It prints:

```
nucleus radius 3.0 nm, film 10.0 nm, etch 1.0 nm
nucleus density 1.0e+11 cm^-2
nucleus volume before 56.55 nm^3
nucleus volume after 16.76 nm^3
nucleus loss, formula 70.37 %
nucleus loss, point count 70.34 %
film loss, formula 10.00 %
film loss, point count 10.00 %
nucleus area/volume 1.000 nm^-1
film area/volume 0.100 nm^-1
loss of a 3 nm film 33.3 %
loss of a 10 nm hemisphere 27.1 %
nucleus loss, vertical etch 48.1 %
gain in ratio Q 3.037
largest radius with a gain 28.98 nm
same limit for a 0.001 nm etch 30.00 nm
break-even nucleus/film etch-rate ratio 0.1035
mixed sizes: volume loss 80.2 %
mixed sizes: nuclei erased 33.3 %
mean nuclei thickness before 0.05655 nm, after 0.01676 nm
Q before 176.8, after 537.1
S before 0.98875, after 0.99628
thickness difference before 9.943 nm, after 8.983 nm
etch 0.5 nm: nucleus left 57.9 %, film left 9.5 nm
etch 1.0 nm: nucleus left 29.6 %, film left 9.0 nm
etch 2.0 nm: nucleus left 3.7 %, film left 8.0 nm
etch 3.0 nm: nucleus left 0.0 %, film left 7.0 nm
neglected effects:
loss at contact angle 60 deg, equal volume 75.4 %
loss at contact angle 120 deg, equal volume 73.8 %
nuclei touching a neighbour 10.7 %
loss of merged pair, centres 3.0 nm apart 65.9 %
loss of a 50 nm wide film line 13.6 %
etch 0.9 nm: nucleus loss 65.7 %, film loss 9.0 %
etch 1.1 nm: nucleus loss 74.6 %, film loss 11.0 %
volume per TiO2 unit 0.0349 nm^3 (density 3.8 g/cm^3)
TiO2 units in nucleus before 1620, after 480
surface energy 0.5 J/m^2, temperature 450 K
capillary energy per unit 0.0726 eV
thermal energy kT 0.0388 eV
initial rate factor if full capillary energy cuts barrier 6.5
no test failed
```
